\section*{Free versus Furry picture for a hydrogenic level}

\paragraph{1. What is being compared.}
One electron moves in the field of a fixed point nucleus of charge $Ze$, and the radiation field is left out. The units are $\hbar=m=c=1$, so that energies are measured in $mc^2$, momenta in $mc$ and lengths in $\hbar/mc$. With the fine-structure constant $\alpha$ and $\zeta=Z\alpha$, the Dirac Hamiltonian, rest energy included, is
\begin{equation}
h=h_0+V,\qquad h_0=\boldsymbol\alpha\cdot\mathbf p+\beta,\qquad V=-\frac{\zeta}{r}.
\end{equation}
Here $\beta=\mathrm{diag}(1,1,-1,-1)$, and $\boldsymbol\alpha$ has the Pauli matrices $\boldsymbol\sigma$ in both off-diagonal blocks. A no-pair Hamiltonian is the restriction of $h$ to a subspace of positive-energy states. The free picture takes this subspace from the spectrum of $h_0$, the Furry picture from the spectrum of $h$.

We take $0<\zeta<1/2$. Hardy's inequality, $\|\psi/r\|\le2\|\mathbf p\psi\|$, gives $\|V\psi\|\le2\zeta\|h_0\psi\|$ with $2\zeta<1$. By the Kato--Rellich theorem, $h$ and its restrictions to the positive and negative subspaces of $h_0$ are then self-adjoint on the corresponding domains of $h_0$.

Both choices of subspace respect total angular momentum and parity. We work in the even-parity sector with $j=m_j=1/2$, which contains the $ns$ levels without degeneracy. Their Dirac energies are
\begin{equation}\label{eq:dirac}
E_D=\left[1+\frac{\zeta^2}{(n-1+\gamma)^2}\right]^{-1/2},\qquad \gamma=\sqrt{1-\zeta^2},
\end{equation}
and $\psi$ denotes the normalised eigenfunction. Fourier transforms are defined by $\psi(\mathbf p)=\int d^3r\,e^{-i\mathbf p\cdot\mathbf r}\psi(\mathbf r)$, and $\int_{\mathbf p}$ stands for $\int d^3p/(2\pi)^3$. The momentum-space kernel of $V$ is then $-4\pi\zeta/|\mathbf k-\mathbf p|^2$.

\paragraph{2. Why the Furry picture changes nothing.}
Let $L_+$ be the spectral projector of $h$ on positive energies, and $L_-=1-L_+$. Since $E_D>0$, we have $L_+\psi=\psi$, and therefore
\begin{equation}\label{eq:furry}
L_+hL_+\psi=E_D\psi .
\end{equation}
Conversely, $L_+$ commutes with $h$, so every eigenfunction of $L_+hL_+$ in the range of $L_+$ is an eigenfunction of $h$. The one-electron Furry levels thus equal the Dirac levels exactly. This does not require $L_-VL_+$ to vanish: the vanishing block is $L_-hL_+$, in which the potential term cancels the term $L_-h_0L_+$.

\paragraph{3. What the free projectors do at two different momenta.}
The four matrices $\Gamma=(\boldsymbol\alpha,\beta)$ anticommute and have unit square. Hence $h_0^2=\varepsilon_p^2$ with $\varepsilon_p=\sqrt{1+p^2}$, and the free projectors are
\begin{equation}
\Lambda_\pm(\mathbf p)=\frac12\left(1\pm\frac{h_0(\mathbf p)}{\varepsilon_p}\right)=\frac12\left(1\pm e_{\mathbf p}\cdot\Gamma\right),\qquad e_{\mathbf p}=\frac{(\mathbf p,1)}{\varepsilon_p},
\end{equation}
where $e_{\mathbf p}$ is a Euclidean unit vector with four components. With $\chi$ the spin-up two-spinor, normalised eigenvectors of $h_0(\mathbf p)$ for the energies $+\varepsilon_p$ and $-\varepsilon_p$ are
\begin{equation}
u(\mathbf p)=\begin{pmatrix}a_p\chi\\ b_p\,\boldsymbol\sigma\cdot\hat{\mathbf p}\,\chi\end{pmatrix},\qquad
v(\mathbf p)=\begin{pmatrix}-b_p\chi\\ a_p\,\boldsymbol\sigma\cdot\hat{\mathbf p}\,\chi\end{pmatrix},
\end{equation}
with $a_p=\sqrt{(\varepsilon_p+1)/2\varepsilon_p}$ and $b_p=\sqrt{(\varepsilon_p-1)/2\varepsilon_p}$. The eigenvalue equations follow from $pa_p=(\varepsilon_p+1)b_p$ and $pb_p=(\varepsilon_p-1)a_p$.

The product $\Lambda_-\Lambda_+$ vanishes at equal momenta, but the potential changes the momentum. To find the product at unequal momenta, note that the anticommutator of $e_{\mathbf k}\cdot\Gamma$ and $e_{\mathbf p}\cdot\Gamma$ is $2e_{\mathbf k}\cdot e_{\mathbf p}$. Multiplying this relation on both sides by $\Lambda_+(\mathbf p)$ shows that $e_{\mathbf k}\cdot\Gamma$, placed between two such projectors, acts as the number $e_{\mathbf k}\cdot e_{\mathbf p}$. Consequently
\begin{equation}\label{eq:overlap}
\Lambda_+(\mathbf p)\Lambda_-(\mathbf k)\Lambda_+(\mathbf p)
=\frac{1-e_{\mathbf k}\cdot e_{\mathbf p}}{2}\,\Lambda_+(\mathbf p)
=\frac{|e_{\mathbf k}-e_{\mathbf p}|^2}{4}\,\Lambda_+(\mathbf p).
\end{equation}
For $\mathbf p=0$ this gives the negative-energy weight of a spinor at rest after it has received the momentum $\mathbf k$:
\begin{equation}\label{eq:weight}
|\Lambda_-(\mathbf k)u(0)|^2=\frac{\varepsilon_k-1}{2\varepsilon_k}=\frac{k^2}{2\varepsilon_k(1+\varepsilon_k)} .
\end{equation}
For general momenta, the law of cosines for $(\mathbf k,1)$ and $(\mathbf p,1)$ reads $|\mathbf k-\mathbf p|^2=(\varepsilon_k-\varepsilon_p)^2+\varepsilon_k\varepsilon_p|e_{\mathbf k}-e_{\mathbf p}|^2$. Since $\varepsilon_k\varepsilon_p\ge1$, Eq.~\eqref{eq:overlap} implies
\begin{equation}\label{eq:norm}
\|\Lambda_-(\mathbf k)\Lambda_+(\mathbf p)\|\le\min\left(1,\tfrac12|\mathbf k-\mathbf p|\right).
\end{equation}

\paragraph{4. Which operator the free picture omits.}
Write $\psi_\pm=\Lambda_\pm\psi$ and $V_{+-}=\Lambda_+V\Lambda_-$, and likewise for the other blocks. Let $\varepsilon$ be the operator of multiplication by $\varepsilon_p$. The free-picture Hamiltonian is $h_{\rm free}=\varepsilon+V_{++}$, acting in the range of $\Lambda_+$. Projecting the Dirac equation with $\Lambda_+$ and with $\Lambda_-$ gives
\begin{align}
h_{\rm free}\psi_++V_{+-}\psi_-&=E_D\psi_+,\\
V_{-+}\psi_++(-\varepsilon+V_{--})\psi_-&=E_D\psi_- .
\end{align}
The second equation is $D\psi_-=V_{-+}\psi_+$, with
\begin{equation}
D=E_D+\varepsilon-V_{--}.
\end{equation}
The potential is attractive, so $-V_{--}\ge0$ and $D\ge E_D+1$. Thus $D$ has a bounded positive inverse, and $\psi_-$ can be eliminated without approximation:
\begin{equation}\label{eq:W}
(h_{\rm free}+W)\psi_+=E_D\psi_+,\qquad W=V_{+-}D^{-1}V_{-+}\ge0 .
\end{equation}
The operator $W$ describes a virtual transition into the free negative-energy states and back. It is non-negative because these states lie below the level, and the free picture omits it.

Let $\varphi$ be the $n$th eigenfunction of $h_{\rm free}$ in our sector, with eigenvalue $E_{\rm free}$. The scalar product of Eq.~\eqref{eq:W} with $\varphi$ gives
\begin{equation}\label{eq:gap}
(E_D-E_{\rm free})\langle\varphi|\psi_+\rangle=\langle\varphi|W|\psi_+\rangle .
\end{equation}

\paragraph{5. Why restricting the space can lower the level.}
The Dirac operator is unbounded below, so its $1s$ level is not a minimum of $\langle h\rangle$, and a restriction of the space need not raise it. The Rayleigh--Ritz principle does apply to $h_{\rm free}$. Indeed, Kato's inequality $1/r\le(\pi/2)|\mathbf p|$ gives $h_{\rm free}\ge(1-\pi\zeta/2)\varepsilon>0$.

Take the projection $\psi_+$ of the Dirac $1s$ function as the trial function. By Eq.~\eqref{eq:W}, its Rayleigh quotient is $E_D-\langle\psi_+|W|\psi_+\rangle/\langle\psi_+|\psi_+\rangle$, and $E_{\rm free}$ cannot exceed this value. From $D\psi_-=V_{-+}\psi_+$ we have $\langle\psi_+|W|\psi_+\rangle=\langle\psi_-|D|\psi_-\rangle$. For $n=1$, therefore,
\begin{equation}\label{eq:bound}
E_D-E_{\rm free}\ge\frac{\langle\psi_-|D|\psi_-\rangle}{\langle\psi_+|\psi_+\rangle}\ge\langle\psi_-|E_D+\varepsilon|\psi_-\rangle\equiv B\ge0 .
\end{equation}
The second inequality uses $-V_{--}\ge0$ and $\langle\psi_+|\psi_+\rangle\le1$. The sign of the $1s$ shift is thus fixed without any expansion in $\zeta$.

\paragraph{6. What is assumed at leading order.}
We now let $\zeta\to0$ at fixed $n$ and treat $W$ in first-order perturbation theory. The premise is that the leading term of the shift is obtained by replacing both $\varphi$ and $\psi_+$ in Eq.~\eqref{eq:gap} by their common nonrelativistic limit,
\begin{equation}
\varphi_0(\mathbf p)=u(\mathbf p)f(p).
\end{equation}
Here $f$ is the Fourier transform of the normalised Schr\"odinger $ns$ function $\Phi(r)$. It has the form $f(p)=\zeta^{-3/2}g(p/\zeta)$, where $g$ is independent of $\zeta$, bounded, and falls off as the inverse fourth power of its argument. With the phase chosen so that $\Phi(0)>0$,
\begin{equation}\label{eq:origin}
\int_{\mathbf p}f(p)=\Phi(0)=\left(\frac{\zeta^3}{\pi n^3}\right)^{1/2}.
\end{equation}

Simplifying the denominator needs no further premise. Kato's inequality gives $0\le-V_{--}\le(\pi\zeta/2)\varepsilon$, and $0<E_D<1$, so that
\begin{equation}
E_D(1+\varepsilon)\le D\le\left(1+\frac{\pi\zeta}{2}\right)(1+\varepsilon).
\end{equation}
Inversion reverses inequalities between positive operators. Replacing $D^{-1}$ by $(1+\varepsilon)^{-1}$ therefore changes $\langle\varphi_0|W|\varphi_0\rangle$ by a factor $1+O(\zeta)$. The leading term of $E_D-E_{\rm free}$ is then that of
\begin{equation}\label{eq:Delta}
\Delta=\int_{\mathbf k}\frac{|A(\mathbf k)|^2}{1+\varepsilon_k},\qquad
A(\mathbf k)=-4\pi\zeta\int_{\mathbf p}\frac{\Lambda_-(\mathbf k)u(\mathbf p)\,f(p)}{|\mathbf k-\mathbf p|^2}.
\end{equation}

\paragraph{7. Why the intermediate momentum must not be expanded.}
To first order in $\mathbf k$ and $\mathbf p$, the spinor $\Lambda_-(\mathbf k)u(\mathbf p)$ has vanishing upper components and the lower components $\boldsymbol\sigma\cdot(\mathbf p-\mathbf k)\chi/2$. Multiplying the kernel of $V$ by the momentum transfer amounts, up to a phase, to taking the gradient of $V$. With $1+\varepsilon_k$ replaced by $2$, Eq.~\eqref{eq:Delta} would become
\begin{equation}
\frac18\int d^3r\,|\nabla V|^2\,\Phi^2=\frac{\zeta^2}{8}\int d^3r\,\frac{\Phi^2}{r^4}.
\end{equation}
Scaling $r$ by the orbital radius $1/\zeta$ would assign this term the order $\zeta^6$. For an $s$ state, however, $\Phi(0)\ne0$, and the integral diverges at the origin like $\int dr/r^2$. The full dependence on $k$ has to be kept.

\paragraph{8. Why the orbital enters through its value at the nucleus.}
Fix $k>0$ and split the integral for $A$ at $p=k/2$. In the outer region $f$ is of order $\zeta^{5/2}p^{-4}$, and the singularity at $\mathbf p=\mathbf k$ is integrable. This region contributes $O(\zeta^{7/2})$ to $A$. In the inner region the factor multiplying $f$ is bounded and continuous, while the weight of $f$ concentrates at $p\sim\zeta\to0$. That factor can be evaluated at $\mathbf p=0$, and Eq.~\eqref{eq:origin} gives
\begin{equation}\label{eq:A}
A(\mathbf k)\simeq-\frac{4\pi\zeta\,\Phi(0)}{k^2}\,\Lambda_-(\mathbf k)u(0),
\end{equation}
which is of order $\zeta^{5/2}$. Here and below, $\simeq$ denotes equality of the leading terms as $\zeta\to0$.

To take this limit under the integral over $\mathbf k$, we need a bound that is uniform in $\zeta$. The right side of Eq.~\eqref{eq:norm} is at most $|\mathbf k-\mathbf p|/2$, and also at most the square root of that quantity. Since $f$ is spherical, the two resulting kernels may be averaged over the directions of $\mathbf p$:
\begin{align}
\overline{|\mathbf k-\mathbf p|^{-1}}&=\frac1{\max(k,p)}\le\frac1k,\\
\overline{|\mathbf k-\mathbf p|^{-3/2}}&=\frac{\sqrt{k+p}-\sqrt{|k-p|}}{kp}\le\frac2{k^{3/2}} .
\end{align}
By scaling, $\int_{\mathbf p}|f|$ is proportional to $\zeta^{3/2}$. Hence $|A|^2\le C\zeta^5\min(k^{-2},k^{-3})$, with $C$ independent of $\zeta$. The radial integrand $k^2|A|^2/(1+\varepsilon_k)$, divided by $\zeta^5$, is then at most $C\min(1,k^{-2})$. This bound is integrable, so the dominated convergence theorem permits the use of Eq.~\eqref{eq:A} in Eq.~\eqref{eq:Delta}.

\paragraph{9. Where the coefficient comes from.}
Inserting Eqs.~\eqref{eq:A} and \eqref{eq:weight} and integrating over angles gives
\begin{equation}\label{eq:radial}
\begin{split}
\Delta&\simeq\frac{(4\pi\zeta)^2\Phi(0)^2}{2\pi^2}\int_0^\infty\frac{k^2\,dk}{k^4}\,\frac{k^2}{2\varepsilon_k(1+\varepsilon_k)}\,\frac1{1+\varepsilon_k}\\
&=4\zeta^2\Phi(0)^2\int_0^\infty\frac{dk}{\varepsilon_k(1+\varepsilon_k)^2}.
\end{split}
\end{equation}
Substitute $\tau=k/(1+\varepsilon_k)$, which runs from $0$ to $1$. It satisfies $d\tau=dk/[\varepsilon_k(1+\varepsilon_k)]$ and $1-\tau^2=2/(1+\varepsilon_k)$, so that
\begin{equation}
\int_0^\infty\frac{dk}{\varepsilon_k(1+\varepsilon_k)^2}=\frac12\int_0^1(1-\tau^2)\,d\tau=\frac13 .
\end{equation}
Stopping at $k=1$, where $\tau=\sqrt2-1$, gives the fraction $2-\sqrt2$ of this value. The remaining fraction $\sqrt2-1$ comes from intermediate momenta above $mc$, however small $\zeta$ is.

Thus $\Delta\simeq\frac43\zeta^2\Phi(0)^2$. Two powers of $\zeta$ come from the two interactions with the nucleus, and three from the density at the nucleus. With Eqs.~\eqref{eq:origin} and \eqref{eq:furry}, and in ordinary units,
\begin{equation}\label{eq:result}
E_{\rm free}-E_D\simeq-\frac{4}{3\pi n^3}(Z\alpha)^5mc^2,\qquad E_{\rm Furry}=E_D .
\end{equation}
The first relation holds for $ns$ levels as $Z\alpha\to0$ under the premise of comment 6; the second holds throughout the range of comment 1. The two pictures consequently agree through order $\zeta^4$. Since Eq.~\eqref{eq:dirac} is a power series in $\zeta^2$, the Dirac level has no term in $\zeta^5$. That term belongs to the free projection, and restoring $W$ cancels it.

\paragraph{10. A check that does not use perturbation theory.}
The bound $B$ of Eq.~\eqref{eq:bound} reduces to a single integral. The Dirac $1s$ state has $E_D=\gamma$ and
\begin{equation}
\psi(\mathbf r)=\frac{N r^{\gamma-1}e^{-\zeta r}}{\sqrt{4\pi}}\begin{pmatrix}\chi\\ i\eta\,\boldsymbol\sigma\cdot\hat{\mathbf r}\,\chi\end{pmatrix},\qquad
N^2=\frac{(1+\gamma)(2\zeta)^{2\gamma+1}}{2\,\Gamma(2\gamma+1)},
\end{equation}
where $\eta=\zeta/(1+\gamma)$ and $\Gamma(\cdot)$ is the gamma function. By the partial-wave expansion of the plane wave, $\psi(\mathbf k)$ has the upper components $\sqrt{4\pi}\,NG\chi$ and the lower components $\sqrt{4\pi}\,N\eta F\,\boldsymbol\sigma\cdot\hat{\mathbf k}\,\chi$. The functions $G$ and $F$ are the integrals over $r$ of $r^{\gamma+1}e^{-\zeta r}$ times the spherical Bessel functions $j_0(kr)$ and $j_1(kr)$, respectively. Put $\rho=\sqrt{\zeta^2+k^2}$ and $\vartheta=\arctan(k/\zeta)$. The formula $\int_0^\infty r^{s-1}e^{-(\zeta-ik)r}dr=\Gamma(s)e^{is\vartheta}/\rho^s$ gives
\begin{align}
G&=\frac{\Gamma(\gamma+1)\sin[(\gamma+1)\vartheta]}{k\rho^{\gamma+1}},\\
F&=\frac{\Gamma(\gamma)\sin(\gamma\vartheta)}{k^2\rho^{\gamma}}-\frac{\Gamma(\gamma+1)\cos[(\gamma+1)\vartheta]}{k\rho^{\gamma+1}} .
\end{align}
The spinor $\psi(\mathbf k)$ is a combination of $u(\mathbf k)$ and $v(\mathbf k)$, and its component along $v$ is $\sqrt{4\pi}\,N(a_k\eta F-b_kG)$. Therefore
\begin{equation}\label{eq:B}
B=\frac{2N^2}{\pi}\int_0^\infty dk\,k^2(\gamma+\varepsilon_k)(a_k\eta F-b_kG)^2 .
\end{equation}
At fixed $k$ and $\zeta\to0$ we have $N^2\simeq4\zeta^3$, $\eta F\simeq\zeta/k^3$ and $G\simeq2\zeta/k^4$. With $ka_k=(\varepsilon_k+1)b_k$, the last bracket becomes $\zeta b_k/[k^2(1+\varepsilon_k)]$. The integrand, prefactor included, then has the leading term $4\zeta^5/[\pi\varepsilon_k(1+\varepsilon_k)^2]$, which is that of Eq.~\eqref{eq:radial} for $n=1$. By Fatou's lemma and Eq.~\eqref{eq:bound}, the lower limit of $(E_D-E_{\rm free})/\zeta^5$ as $\zeta\to0$ is at least $4/(3\pi)$, independently of the premise of comment 6.

\paragraph{11. The $1s$ level of Li$^{2+}$.}
Take $Z=3$ and $n=1$, with the fixed point nucleus of comment 1. Then $\zeta=0.021892$, and the energy unit is $mc^2=510.999$~keV. Measured from the rest energy, the Schr\"odinger level is $-\zeta^2mc^2/2=-122.4512$~eV. The Dirac level, which is also the Furry level, is $(\gamma-1)mc^2=-122.4659$~eV, lower by $14.68$~meV.

The leading term in Eq.~\eqref{eq:result} places the free-picture level below the Dirac level by
\begin{equation}
\frac{4}{3\pi}\zeta^5mc^2=1.09\ \text{meV}.
\end{equation}
Its ratio to the leading relativistic correction $\zeta^4mc^2/8$ is $32\zeta/(3\pi)$, or $7.43$ percent. These two figures are the small-$\zeta$ asymptote evaluated at the coupling of Li$^{2+}$. Numerical integration of Eq.~\eqref{eq:B} at the same coupling, with no expansion in $\zeta$, gives $B\,mc^2=0.904$~meV, which is $0.83$ times the leading term. The free-picture $1s$ level of Li$^{2+}$ therefore lies below the Dirac level by at least this amount, while the Furry level coincides with the Dirac level.